# Apparent Activation Energy from a Tenfold Rise in Parabolic Layer Growth: test program

```python
"""
Result under test: if a parabolic rate constant k (x^2 = k t) rises by a
factor R between absolute temperatures T1 and T2, its apparent activation
energy is E = kB ln(R) / (1/T1 - 1/T2).
x: layer thickness, t: time, D = D0 exp(-E/(kB T)): diffusivity,
S: concentration drop across the layer divided by the number of atoms
needed to convert unit volume; for small S, k = 2 D S.
Model parameters are round values in the rough regime of copper-tin
intermetallic growth in a solid solder joint; they are not measured data.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, Avogadro
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

kB = Boltzmann / elementary_charge       # eV/K
T1, T2, R = 450.0, 500.0, 10.0
T_use = 400.0
T_melt_rough = 505.0                     # tin, rough value
D0, S = 0.025, 0.02                      # cm^2/s, dimensionless
hours, hours_use = 100.0, 10000.0
t_anneal, t_use = hours * 3600, hours_use * 3600
UM2 = 1e8                                # square micrometres per cm^2

inv_gap = 1 / T1 - 1 / T2
E = kB * np.log(R) / inv_gap
E_kJ = E * elementary_charge * Avogadro / 1000


def arrhenius(prefactor, energy, T):
    return prefactor * np.exp(-energy / (kB * T))


# Full diffusion problem in a growing layer, on the scaled depth r/x.
def moving_boundary_rate(D_um):
    n = 20
    h = 1 / n
    depth = np.linspace(0, 1, n + 1)

    def rhs(t, y):
        x = y[-1]
        u = np.concatenate(([1.0], y[:-1], [0.0]))
        end_slope = (3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * h)
        speed = -D_um * S * end_slope / x
        curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        slope = (u[2:] - u[:-2]) / (2 * h)
        du = D_um * curvature / x**2 + depth[1:-1] * speed / x * slope
        return np.append(du, speed)

    start = np.append(1 - depth[1:-1], 0.1)
    sol = solve_ivp(rhs, (0, t_anneal), start, method="BDF",
                    t_eval=[t_anneal / 2, t_anneal], rtol=1e-8, atol=1e-10)
    assert sol.success
    xa, xb = sol.y[-1]
    return (xb**2 - xa**2) / (t_anneal / 2)


k0 = 2 * S * D0
k1, k2, k_use = (arrhenius(k0, E, T) for T in (T1, T2, T_use))
D1 = arrhenius(D0, E, T1)
k1_full = moving_boundary_rate(D1 * UM2) / UM2
finite_S_error = k1_full / k1 - 1
# The quasi-steady law neglects terms of relative order S.
assert abs(finite_S_error) < S


# Activation energy found from simulated growth, without the formula.
def log_ratio_error(energy):
    rates = [moving_boundary_rate(arrhenius(D0, energy, T) * UM2)
             for T in (T1, T2)]
    return np.log(rates[1] / rates[0]) - np.log(R)


E_simulated = brentq(log_ratio_error, 0.8, 1.0, xtol=1e-7)
assert abs(E_simulated - E) < 1e-4


# Growth equation dx/dt = k/(2x), integrated from a starting thickness.
def grown_thickness(k_cm2, time, x_start):
    k_um = k_cm2 * UM2
    sol = solve_ivp(lambda t, x: k_um / (2 * x), (0, time), [x_start],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


x1, x2 = np.sqrt(k1 * t_anneal * UM2), np.sqrt(k2 * t_anneal * UM2)
x_use = np.sqrt(k_use * t_use * UM2)
for k, time, x in ((k1, t_anneal, x1), (k2, t_anneal, x2),
                   (k_use, t_use, x_use)):
    assert abs(grown_thickness(k, time, 1e-3) / x - 1) < 1e-5

# If K in x = K sqrt(t) rises tenfold, the energy of k must double.
E_if_K = 2 * E
k0_if_K = k1 * np.exp(E_if_K / (kB * T1))
x_pair = [grown_thickness(arrhenius(k0_if_K, E_if_K, T), t_anneal, 1e-3)
          for T in (T1, T2)]
assert abs(x_pair[1] / x_pair[0] / R - 1) < 1e-5

# Constant chemical driving force: k is proportional to D/T.
shift_force = kB * np.log(T2 / T1) / inv_gap
E_D_root = brentq(lambda e: (arrhenius(1, e, T2) / T2)
                  / (arrhenius(1, e, T1) / T1) - R, 0.5, 1.5)
assert abs(E_D_root - (E + shift_force)) < 1e-8

# A layer already present before the anneal.
x_initial = 1.0
x1_init = np.sqrt(x_initial**2 + k1 * t_anneal * UM2)
x2_init = np.sqrt(x_initial**2 + k2 * t_anneal * UM2)
g1 = grown_thickness(k1, t_anneal, x_initial)
g2 = grown_thickness(k2, t_anneal, x_initial)
assert abs(g1 / x1_init - 1) < 1e-6 and abs(g2 / x2_init - 1) < 1e-6
R_biased = (x2_init / x1_init)**2
E_biased = kB * np.log(R_biased) / inv_gap
E_cured = kB * np.log((g2**2 - x_initial**2)
                      / (g1**2 - x_initial**2)) / inv_gap
assert E_biased < E and abs(E_cured - E) < 1e-5

# Random thickness errors, propagated and sampled.
x_error = 0.05
sigma_E = 2 * np.sqrt(2) * x_error * kB / inv_gap
rng = np.random.default_rng(7)
noisy = np.array([[x1], [x2]]) * (1 + x_error * rng.normal(size=(2, 40000)))
slopes = np.polyfit([-1 / (kB * T1), -1 / (kB * T2)],
                    np.log(noisy**2 / t_anneal), 1)[0]
assert abs(slopes.std() / sigma_E - 1) < 0.03

# Upper temperature in error by +1 K.
dT = 1.0
dE_linear = -E * T1 * dT / (T2 * (T2 - T1))
dE_direct = kB * np.log(R) / (1 / T1 - 1 / (T2 + dT)) - E
# The linear estimate omits terms of relative order dT/(T2-T1).
assert abs(dE_direct / dE_linear - 1) < 2 * dT / (T2 - T1)

# Two parallel paths that give the same tenfold rise.
E_a, E_b = 0.70, 1.10
rise_a = np.exp(E_a * inv_gap / kB)
rise_b = np.exp(E_b * inv_gap / kB)
share_a1 = (rise_b - R) / (rise_b - rise_a)
assert 0 < share_a1 < 1


def path_rates(T):
    gap = (1 / T1 - 1 / T) / kB
    return (k1 * share_a1 * np.exp(E_a * gap),
            k1 * (1 - share_a1) * np.exp(E_b * gap))


def weighted_energy(T):
    a, b = path_rates(T)
    return (a * E_a + b * E_b) / (a + b)


for T in (T_use, T1, T2):
    step = 1e-6
    up, down = 1 / T + step, 1 / T - step
    numeric = -kB * (np.log(sum(path_rates(1 / up)))
                     - np.log(sum(path_rates(1 / down)))) / (2 * step)
    assert abs(numeric - weighted_energy(T)) < 1e-4
average = quad(lambda b: weighted_energy(1 / b), 1 / T2, 1 / T1,
               epsabs=1e-13)[0] / inv_gap
assert abs(average - E) < 1e-7
share_a2 = path_rates(T2)[0] / sum(path_rates(T2))
k_use_two = sum(path_rates(T_use))
x_use_two = np.sqrt(k_use_two * t_use * UM2)
assert k_use_two > k_use


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Lower temperature T1", T1, "K")
show("Upper temperature T2", T2, "K")
show("Ratio of rate constants R", R)
show("Boltzmann constant", kB, "eV/K", ".6e")
show("ln R", np.log(R), "", ".6f")
show("1/T1 - 1/T2", inv_gap, "1/K", ".5e")
show("Apparent activation energy E", E, "eV", ".4f")
show("Same energy per mole", E_kJ, "kJ/mol", ".2f")
show("E from moving-boundary simulation", E_simulated, "eV", ".4f")
show("E if K in x=K sqrt(t) rises tenfold", E_if_K, "eV", ".4f")
show("Rough melting temperature of tin", T_melt_rough, "K")
show("Chosen diffusivity prefactor D0", D0, "cm2/s")
show("Chosen concentration ratio S", S)
show("Diffusivity at T1", D1, "cm2/s", ".3e")
show("Rate-constant prefactor k0", k0, "cm2/s", ".3e")
show("k at T1", k1, "cm2/s", ".3e")
show("k at T2", k2, "cm2/s", ".3e")
show("Anneal time", hours, "h")
show("Thickness at T1, no initial layer", x1, "um", ".3f")
show("Thickness at T2, no initial layer", x2, "um", ".3f")
show("Service temperature", T_use, "K")
show("Service time", hours_use, "h", ".0f")
show("k at service temperature", k_use, "cm2/s", ".3e")
show("k(service)/k(T1)", k_use / k1, "", ".4f")
show("Service thickness, single path", x_use, "um", ".2f")
show("Finite-S change of k at T1", 100 * finite_S_error, "%", ".2f")
show("Constant-force correction E_D - E", shift_force, "eV", ".4f")
show("E_D at constant driving force", E + shift_force, "eV", ".4f")
show("Initial layer", x_initial, "um", ".1f")
show("Thickness at T1 with initial layer", x1_init, "um", ".3f")
show("Thickness at T2 with initial layer", x2_init, "um", ".3f")
show("Biased ratio from x^2/t", R_biased, "", ".3f")
show("Biased E from x^2/t", E_biased, "eV", ".4f")
show("E after subtracting initial x^2", E_cured, "eV", ".4f")
show("Relative error of each thickness", 100 * x_error, "%", ".1f")
show("Resulting standard error of E", sigma_E, "eV", ".4f")
show("Error of upper temperature", dT, "K", ".1f")
show("Resulting change of E, linear", dE_linear, "eV", ".4f")
show("Resulting change of E, direct", dE_direct, "eV", ".4f")
show("Path a energy", E_a, "eV", ".2f")
show("Path b energy", E_b, "eV", ".2f")
show("Rise of path a from T1 to T2", rise_a, "", ".3f")
show("Rise of path b from T1 to T2", rise_b, "", ".3f")
show("Share of path a at T1", share_a1, "", ".3f")
show("Share of path a at T2", share_a2, "", ".3f")
show("Local energy at service temperature", weighted_energy(T_use),
     "eV", ".4f")
show("Local energy at T1", weighted_energy(T1), "eV", ".4f")
show("Local energy at T2", weighted_energy(T2), "eV", ".4f")
show("Two-path k at service temperature", k_use_two, "cm2/s", ".3e")
show("Two-path k / single-path k, service", k_use_two / k_use, "", ".3f")
show("Service thickness, two paths", x_use_two, "um", ".2f")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lower temperature T1: 450 K
Upper temperature T2: 500 K
Ratio of rate constants R: 10
Boltzmann constant: 8.617333e-05 eV/K
ln R: 2.302585
1/T1 - 1/T2: 2.22222e-04 1/K
Apparent activation energy E: 0.8929 eV
Same energy per mole: 86.15 kJ/mol
E from moving-boundary simulation: 0.8929 eV
E if K in x=K sqrt(t) rises tenfold: 1.7858 eV
Rough melting temperature of tin: 505 K
Chosen diffusivity prefactor D0: 0.025 cm2/s
Chosen concentration ratio S: 0.02
Diffusivity at T1: 2.500e-12 cm2/s
Rate-constant prefactor k0: 1.000e-03 cm2/s
k at T1: 1.000e-13 cm2/s
k at T2: 1.000e-12 cm2/s
Anneal time: 100 h
Thickness at T1, no initial layer: 1.897 um
Thickness at T2, no initial layer: 6.000 um
Service temperature: 400 K
Service time: 10000 h
k at service temperature: 5.623e-15 cm2/s
k(service)/k(T1): 0.0562
Service thickness, single path: 4.50 um
Finite-S change of k at T1: -0.66 %
Constant-force correction E_D - E: 0.0409 eV
E_D at constant driving force: 0.9338 eV
Initial layer: 1.0 um
Thickness at T1 with initial layer: 2.145 um
Thickness at T2 with initial layer: 6.083 um
Biased ratio from x^2/t: 8.043
Biased E from x^2/t: 0.8085 eV
E after subtracting initial x^2: 0.8929 eV
Relative error of each thickness: 5.0 %
Resulting standard error of E: 0.0548 eV
Error of upper temperature: 1.0 K
Resulting change of E, linear: -0.0161 eV
Resulting change of E, direct: -0.0158 eV
Path a energy: 0.70 eV
Path b energy: 1.10 eV
Rise of path a from T1 to T2: 6.081
Rise of path b from T1 to T2: 17.059
Share of path a at T1: 0.643
Share of path a at T2: 0.391
Local energy at service temperature: 0.7531 eV
Local energy at T1: 0.8428 eV
Local energy at T2: 0.9436 eV
Two-path k at service temperature: 7.763e-15 cm2/s
Two-path k / single-path k, service: 1.381
Service thickness, two paths: 5.29 um
ALL CHECKS PASSED
```
